**Doughnut exposure as a measurement of backscatter range and strength**

A ring with inner radius \(R_1\) and outer radius \(R_2\), written with dose \(D\), deposits at its centre the energy \(DK[e^{-R_1^2/\beta^2}-e^{-R_2^2/\beta^2}]\) when \(R_1\) is large enough compared with the forward range \(\alpha\) for \(e^{-R_1^2/\alpha^2}\) to be far smaller than \(\eta\) times the bracket. Here \(\beta\) is the backscatter range, \(\eta\) the ratio of backscattered to forward energy, and \(K=\eta/(1+\eta)\). The program asserts that this formula agrees with numerical integration of the point-spread function, and that fits to noiseless clearing doses return the input \(\beta\) and \(\eta\). It also asserts the steady variation of the two-radius dose quotient with \(\beta\) on a grid of ranges, the curvature and slope of the energy in the hole, and the link between curvature and sensitivity. For \(\beta=10\) µm, \(\eta=0.6\) and 2% simulated dose errors, the output gives predicted errors of 2.0% in \(\beta\) and 4.1% in \(\eta\), and 400 simulated experiments scatter by 2.0% and 3.9%. A mid-range term of range 1 µm and strength 0.1 lowers the fitted \(\eta\) to 0.545. An exponential backscatter profile with the same mean square radius and backscattered fraction lowers it to 0.46, although the largest misfit is only 2.3%.

## Verification by program

```python
"""Doughnut test for electron-beam backscatter.

Result under test: a ring r_in < r < r_out written with dose D deposits at
its centre the energy (in dose units)
    E = D*K*S,  K = eta/(1+eta),
    S = exp(-r_in^2/beta^2) - exp(-r_out^2/beta^2),
provided exp(-r_in^2/alpha^2) is far below eta*S. Clearing doses at several
r_in, with the large-pad clearing dose D0, then determine beta and eta.
alpha, beta: forward and backscatter ranges (um); eta: backscattered over
forward energy. Doses are in uC/cm2. The point-spread function has unit area.
Reference energies are integrated from the point-spread function itself.
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq, least_squares
from scipy.special import erf, i1

GL_X, GL_W = np.polynomial.legendre.leggauss(80)
PHI = 2 * np.pi * np.arange(96) / 96


def gaussian(r, width):
    return np.exp(-(r / width) ** 2) / (np.pi * width**2)


def two_term_psf(r, alpha, beta, eta):
    return (gaussian(r, alpha) + eta * gaussian(r, beta)) / (1 + eta)


def ring_energy(psf, r_in, r_out, offset=0.0):
    """Energy per unit dose at distance offset from the ring centre."""
    r = 0.5 * (r_out - r_in) * GL_X + 0.5 * (r_out + r_in)
    w = 0.5 * (r_out - r_in) * GL_W * r
    distance = np.hypot(r[:, None] * np.cos(PHI) - offset,
                        r[:, None] * np.sin(PHI))
    return float(np.sum(w[:, None] * psf(distance)) * 2 * np.pi / len(PHI))


def signal(r_in, r_out, beta):
    return np.exp(-(r_in / beta) ** 2) - np.exp(-(r_out / beta) ** 2)


def curvature(r_in, r_out, beta):
    x1, x2 = (r_in / beta) ** 2, (r_out / beta) ** 2
    return (x1 * np.exp(-x1) - x2 * np.exp(-x2)) / signal(r_in, r_out, beta)


def fit_ring(r_in, r_out, dose_ratio):
    """Fit D0/D = K*S; return beta, K, eta and largest log misfit."""
    def misfit(p):
        return p[0] + np.log(signal(r_in, r_out, np.exp(p[1]))) \
            - np.log(dose_ratio)
    sol = least_squares(misfit, [np.log(0.3), np.log(7.0)],
                        xtol=1e-12, ftol=1e-12, gtol=1e-12)
    assert sol.success
    k = np.exp(sol.x[0])
    return np.exp(sol.x[1]), k, k / (1 - k), np.max(np.abs(sol.fun))


def log_covariance(r_in, r_out, beta, sigma):
    """Linear covariance of (ln K, ln beta) for log-dose error sigma."""
    jac = np.column_stack([np.ones(len(r_in)),
                           2 * curvature(r_in, r_out, beta)])
    return sigma**2 * np.linalg.inv(jac.T @ jac)


# Rough values typical of 50 keV exposure of a PMMA-type resist on silicon
alpha, beta, eta, pad_dose = 0.03, 10.0, 0.6, 350.0
r_out = 20.0
r_in = np.array([4.0, 5.0, 6.0, 7.0, 8.0, 9.0])
sigma = 0.02
K = eta / (1 + eta)


def full_psf(r):
    return two_term_psf(r, alpha, beta, eta)


def back_psf(r):
    return K * gaussian(r, beta)


# Normalisation and centre formula where both terms matter
area = quad(lambda r: 2 * np.pi * r * two_term_psf(r, 1.0, 3.0, 0.7),
            0, np.inf)[0]
assert abs(area - 1) < 1e-8
numeric = ring_energy(lambda r: two_term_psf(r, 1.0, 3.0, 0.7), 1.2, 4.0)
formula = (signal(1.2, 4.0, 1.0) + 0.7 * signal(1.2, 4.0, 3.0)) / 1.7
assert abs(numeric - formula) < 1e-11

# Forward leakage: inner radius where it is one per cent of backscatter
r_leak = brentq(lambda r: np.exp(-(r / alpha) ** 2)
                - 0.01 * eta * signal(r, r_out, beta), alpha, 10 * alpha)
forward = ring_energy(lambda r: gaussian(r, alpha) / (1 + eta),
                      r_leak, r_leak + 10 * alpha)
leak_share = forward / ring_energy(back_psf, r_leak, r_out)
assert abs(leak_share - 0.01) < 1e-6

# Clearing doses from the full point-spread function
energy = np.array([ring_energy(full_psf, r, r_out) for r in r_in])
clear_dose = pad_dose / energy
assert np.allclose(energy, K * signal(r_in, r_out, beta), rtol=1e-10)
beta_fit, K_fit, eta_fit, _ = fit_ring(r_in, r_out, energy)
assert abs(beta_fit - beta) < 1e-5 and abs(eta_fit - eta) < 1e-5

# One ratio of two inner radii fixes beta: monotonicity and its derivative
def numeric_ratio(b):
    def psf(r):
        return gaussian(r, b)
    return ring_energy(psf, 4.0, r_out) / ring_energy(psf, 9.0, r_out)


ratios = np.array([numeric_ratio(b) for b in np.geomspace(2.5, 300, 50)])
assert np.all(np.diff(ratios) < 0)
wide_limit = (r_out**2 - 16) / (r_out**2 - 81)
assert abs(ratios[-1] / wide_limit - 1) < 1e-3


def mean_u(lower, s):
    top = quad(lambda u: u * np.exp(-s * u), lower, r_out**2)[0]
    return top / quad(lambda u: np.exp(-s * u), lower, r_out**2)[0]


s0, ds = 1 / beta**2, 1e-6
slope_num = (np.log(numeric_ratio((s0 + ds) ** -0.5))
             - np.log(numeric_ratio((s0 - ds) ** -0.5))) / (2 * ds)
assert abs(slope_num / (mean_u(81.0, s0) - mean_u(16.0, s0)) - 1) < 1e-5
dose_quotient = clear_dose[-1] / clear_dose[0]
beta_two = brentq(lambda b: signal(4.0, r_out, b) / signal(9.0, r_out, b)
                  - dose_quotient, 3.0, 100.0)
K_two = pad_dose / clear_dose[0] / signal(4.0, r_out, beta_two)
eta_two = K_two / (1 - K_two)
assert abs(beta_two - beta) < 1e-7 and abs(eta_two - eta) < 1e-7

# Curvature at the centre, including a case where the centre is a maximum
for a, c in [(4.0, 20.0), (9.0, 20.0), (3.0, 10.0)]:
    e0 = ring_energy(back_psf, a, c)
    h = 0.01 * beta
    found = (ring_energy(back_psf, a, c, h) / e0 - 1) / (h / beta) ** 2
    assert abs(found - curvature(a, c, beta)) < 1e-3
    step = 1e-4
    up = ring_energy(lambda r: gaussian(r, beta * np.exp(step)), a, c)
    down = ring_energy(lambda r: gaussian(r, beta * np.exp(-step)), a, c)
    sensitivity = np.log(up / down) / (2 * step)
    assert abs(sensitivity - 2 * curvature(a, c, beta)) < 1e-6
assert curvature(3.0, 10.0, beta) < 0
r_critical = brentq(lambda r: curvature(r, r_out, beta), 0.5, 8.0)
for factor, sign in [(0.9, -1), (1.1, 1)]:
    a = factor * r_critical
    change = ring_energy(back_psf, a, r_out, 0.1) \
        - ring_energy(back_psf, a, r_out)
    assert sign * change > 0

# Radial slope and its single allowed change of sign
for rho in (1.0, 3.0, 6.0):
    a, h = 7.0, 1e-3
    found = (ring_energy(back_psf, a, r_out, rho + h)
             - ring_energy(back_psf, a, r_out, rho - h)) / (2 * h)
    edge = [r * np.exp(-(r / beta) ** 2) * i1(2 * r * rho / beta**2)
            for r in (a, r_out)]
    expected = 2 * K / beta**2 * np.exp(-(rho / beta) ** 2) \
        * (edge[0] - edge[1])
    assert abs(found - expected) < 1e-8


def slope_signs(a, c):
    profile = [ring_energy(lambda r: gaussian(r, 1.0), a, c, q)
               for q in np.linspace(0, a, 25)]
    return np.sign(np.diff(profile))


rng = np.random.default_rng(7)
for _ in range(30):
    a = rng.uniform(0.2, 1.5)
    assert np.all(np.diff(slope_signs(a, a + rng.uniform(0.2, 2.0))) <= 0)
turning = slope_signs(0.5, 1.7)
assert turning[0] > 0 and turning[-1] < 0
for a in r_in:
    profile = [ring_energy(back_psf, a, r_out, q)
               for q in np.linspace(0, a - 5 * alpha, 40)]
    assert np.argmin(profile) == 0

# Simulated readings and predicted errors, checked by repeated experiments
cov = log_covariance(r_in, r_out, beta, sigma)
beta_error = np.sqrt(cov[1, 1])
eta_error = (1 + eta) * np.sqrt(cov[0, 0] + sigma**2)
read_dose = clear_dose * np.exp(sigma * rng.standard_normal(len(r_in)))
read_pad = pad_dose * np.exp(sigma * rng.standard_normal())
beta_read, K_read, eta_read, misfit_read = fit_ring(
    r_in, r_out, read_pad / read_dose)
assert abs(np.log(beta_read / beta)) < 4 * beta_error
assert abs(np.log(eta_read / eta)) < 4 * eta_error
trials = []
for _ in range(400):
    noise = sigma * (rng.standard_normal() - rng.standard_normal(len(r_in)))
    trials.append(fit_ring(r_in, r_out, energy * np.exp(noise))[:3])
trials = np.array(trials)
beta_scatter = np.std(np.log(trials[:, 0]))
eta_scatter = np.std(np.log(trials[:, 2]))
assert abs(beta_scatter / beta_error - 1) < 0.15
assert abs(eta_scatter / eta_error - 1) < 0.15

# A ring much smaller than beta mainly determines K/beta^2
small_in, small_out = np.array([0.5, 1.0, 1.5, 2.0]), 3.0
small_cov = log_covariance(small_in, small_out, beta, sigma)
small_beta_error = np.sqrt(small_cov[1, 1])
direction = np.array([1.0, -2.0])
small_combined = np.sqrt(direction @ small_cov @ direction)
area_law = K * (small_out**2 - 1.0) / beta**2
small_excess = area_law / ring_energy(back_psf, 1.0, small_out) - 1
assert 0 < small_excess < (small_out / beta) ** 2
assert small_combined < 0.25 * small_beta_error

# Neglected effect: mid-range term
mid_range, mid_strength = 1.0, 0.1


def three_term_psf(r):
    total = gaussian(r, alpha) + eta * gaussian(r, beta) \
        + mid_strength * gaussian(r, mid_range)
    return total / (1 + eta + mid_strength)


mid_energy = np.array([ring_energy(three_term_psf, r, r_out) for r in r_in])
beta_mid, K_mid, eta_mid, _ = fit_ring(r_in, r_out, mid_energy)
assert abs(eta_mid - eta / (1 + mid_strength)) < 1e-4

# Neglected effect: exponential profile of equal mean square radius
decay = beta / np.sqrt(6)


def exponential_psf(r):
    return K * np.exp(-r / decay) / (2 * np.pi * decay**2)


second_moment = quad(lambda r: 2 * np.pi * r**3 * exponential_psf(r) / K,
                     0, np.inf)[0]
assert abs(second_moment / beta**2 - 1) < 1e-7
exp_energy = np.array([ring_energy(exponential_psf, r, r_out) for r in r_in])
beta_exp, K_exp, eta_exp, misfit_exp = fit_ring(r_in, r_out, exp_energy)
assert abs(eta_exp / eta - 1) > misfit_exp

# Neglected effect: finite square reference pad
pad_side = 40.0
pad_energy = 1 / (1 + eta) + K * erf(pad_side / (2 * beta)) ** 2
px, py = np.meshgrid(GL_X * pad_side / 2, GL_X * pad_side / 2)
pad_back = np.sum(np.outer(GL_W, GL_W) * back_psf(np.hypot(px, py))) \
    * (pad_side / 2) ** 2
assert abs(pad_energy - 1 / (1 + eta) - pad_back) < 1e-10
K_pad = K / pad_energy
eta_pad = K_pad / (1 - K_pad)

# Neglected effect: last visible island has finite radius
island = 1.0
island_excess = ring_energy(back_psf, 9.0, r_out, island) / energy[-1] - 1
assert abs(island_excess - curvature(9.0, r_out, beta)
           * (island / beta) ** 2) < 2e-4

# Neglected outer term in a straight-line fit, and overdose inside the ring
line = np.polyfit(r_in**2, np.log(clear_dose / pad_dose), 1)
beta_line = line[0] ** -0.5
K_line = np.exp(-line[1])
eta_line = K_line / (1 - K_line)
middle = 0.5 * (r_in[-1] + r_out)
ring_load = clear_dose[-1] / pad_dose * (
    1 / (1 + eta) + ring_energy(back_psf, r_in[-1], r_out, middle))

print(f"Inputs: alpha {alpha:.2f} um, beta {beta:.1f} um, eta {eta:.2f}")
print(f"Inputs: pad dose {pad_dose:.0f} uC/cm2, outer radius {r_out:.0f} um")
print(f"Backscattered fraction K = {K:.4f}")
print(f"Inner radius for 1% forward leakage = {r_leak:.4f} um")
print(f"log10 of forward inner term at 4 um = "
      f"{-(r_in[0] / alpha)**2 / np.log(10):.0f}")
print(f"Inner radius above which centre is a minimum = {r_critical:.2f} um")
print("r_in(um)  S  D0/D  clearing dose  read dose (uC/cm2)  C")
for a, e, d, q in zip(r_in, energy, clear_dose, read_dose):
    print(f"{a:.0f}  {signal(a, r_out, beta):.4f}  {e:.4f}  {d:.1f}"
          f"  {q:.1f}  {curvature(a, r_out, beta):.4f}")
print(f"Dose quotient, inner radius 9 um over 4 um = {dose_quotient:.4f}")
print(f"Two-radius solution: beta {beta_two:.3f} um, eta {eta_two:.4f}")
print(f"Simulated error per log dose = {100*sigma:.1f} %")
print(f"Simulated pad reading = {read_pad:.1f} uC/cm2")
print(f"Fit to readings: beta {beta_read:.2f} um, K {K_read:.4f}, "
      f"eta {eta_read:.3f}")
print(f"Largest log misfit of readings = {100*misfit_read:.2f} %")
print(f"Predicted error: beta {100*beta_error:.2f} %, "
      f"eta {100*eta_error:.2f} %")
print(f"Scatter of 400 trials: beta {100*beta_scatter:.2f} %, "
      f"eta {100*eta_scatter:.2f} %")
print(f"Small rings: inner 0.5 to 2 um, outer {small_out:.0f} um")
print(f"Small rings, linear error: beta {100*small_beta_error:.0f} %, "
      f"K/beta^2 {100*small_combined:.1f} %")
print(f"Area-law excess, ring 1 to 3 um = {100*small_excess:.2f} %")
print(f"Mid-range term: range {mid_range:.1f} um, "
      f"strength {mid_strength:.2f}")
print(f"Fit with mid-range term: beta {beta_mid:.3f} um, K {K_mid:.4f}, "
      f"eta {eta_mid:.4f}")
print(f"Exponential profile: decay length {decay:.3f} um")
print(f"Fit to exponential: beta {beta_exp:.2f} um, K {K_exp:.4f}, "
      f"eta {eta_exp:.3f}")
print(f"Largest log misfit to exponential = {100*misfit_exp:.2f} %")
print(f"Finite pad, side {pad_side:.0f} um: centre energy {pad_energy:.5f}, "
      f"inferred eta {eta_pad:.4f}")
print(f"Energy excess at edge of {island:.0f} um island, r_in 9 um = "
      f"{100*island_excess:.2f} %")
print(f"Straight-line fit without outer term: beta {beta_line:.2f} um, "
      f"eta {eta_line:.3f}")
print(f"Mid-ring energy over clearing energy, r_in 9 um = {ring_load:.2f}")
print("PASS")
```

Running it gives:

```
Inputs: alpha 0.03 um, beta 10.0 um, eta 0.60
Inputs: pad dose 350 uC/cm2, outer radius 20 um
Backscattered fraction K = 0.3750
Inner radius for 1% forward leakage = 0.0680 um
log10 of forward inner term at 4 um = -7721
Inner radius above which centre is a minimum = 2.82 um
r_in(um)  S  D0/D  clearing dose  read dose (uC/cm2)  C
4  0.8338  0.3127  1119.3  1104.3  0.0757
5  0.7605  0.2852  1227.3  1232.3  0.1597
6  0.6794  0.2548  1373.8  1361.2  0.2619
7  0.5943  0.2229  1570.4  1574.4  0.3818
8  0.5090  0.1909  1833.7  1790.7  0.5191
9  0.4265  0.1600  2188.1  2162.9  0.6730
Dose quotient, inner radius 9 um over 4 um = 1.9549
Two-radius solution: beta 10.000 um, eta 0.6000
Simulated error per log dose = 2.0 %
Simulated pad reading = 348.6 uC/cm2
Fit to readings: beta 10.08 um, K 0.3746, eta 0.599
Largest log misfit of readings = 1.23 %
Predicted error: beta 1.99 %, eta 4.09 %
Scatter of 400 trials: beta 1.96 %, eta 3.88 %
Small rings: inner 0.5 to 2 um, outer 3 um
Small rings, linear error: beta 69 %, K/beta^2 7.5 %
Area-law excess, ring 1 to 3 um = 5.10 %
Mid-range term: range 1.0 um, strength 0.10
Fit with mid-range term: beta 10.000 um, K 0.3529, eta 0.5455
Exponential profile: decay length 4.082 um
Fit to exponential: beta 9.01 um, K 0.3147, eta 0.459
Largest log misfit to exponential = 2.34 %
Finite pad, side 40 um: centre energy 0.99650, inferred eta 0.6034
Energy excess at edge of 1 um island, r_in 9 um = 0.67 %
Straight-line fit without outer term: beta 9.85 um, eta 0.585
Mid-ring energy over clearing energy, r_in 9 um = 5.27
PASS
```
